# Logarithmic self-discharge of a linear capacitor through Fowler-Nordheim leakage: test program

```python
"""
Self-discharge of an isolated linear capacitor by Fowler-Nordheim leakage.
Result under test:
    1/E(t) = 1/E0 + ln(1 + t/tau)/B,   tau = eps*exp(B/E0)/(A*B)
for eps*dE/dt = -J(E), J = A*E^2*exp(-B/E).
E: field, E0: initial field, eps: permittivity, A and B: leakage constants.
Program units: field MV/cm, current density A/cm2, time s, energy eV, length nm.
The material values are illustrative, loosely based on hexagonal boron nitride
(hBN). The tunnelling mass across the layers is uncertain, and because it enters
the exponent the results depend strongly on it.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# Inputs (illustrative values or stated assumptions)
barrier = 3.0             # eV
mass_ratio = 0.26         # tunnelling mass / free-electron mass
eps_static = 3.5          # relative permittivity across the film
eps_image = 4.0           # effective optical permittivity for the image force
gap = 6.0                 # eV, used only for the two-band dispersion
thickness = 10.0          # nm
start_field = 8.0         # MV/cm
other_start = 7.0         # MV/cm, to test loss of memory
breakdown_field = 10.0    # MV/cm
resistivity = 1e16        # ohm cm, assumed parallel ohmic leak
trapped_fraction = 0.01   # assumed share of transferred charge that is trapped
temperature = 300.0       # K
end_time = 1.0            # s

e, hbar, h, m0 = sc.e, sc.hbar, sc.h, sc.m_e
mass = mass_ratio * m0
A_si = e**3 * m0 / (8 * np.pi * h * mass * barrier * e)              # A/V^2
B = 4 * np.sqrt(2 * mass) * (barrier * e)**1.5 / (3 * hbar * e) / 1e8  # MV/cm
A = A_si * 1e12                               # A/cm2 per (MV/cm)^2
eps = eps_static * sc.epsilon_0 * 1e4         # C/cm2 per MV/cm


def fn_current(field):
    return A * field**2 * np.exp(-B / field)


def ohmic_current(field):
    return field * 1e6 / resistivity


def tau_of(field):
    return eps * np.exp(B / field) / (A * B)


def closed_field(time, initial=start_field):
    return 1 / (1 / initial + np.log1p(time / tau_of(initial)) / B)


def integrated_field(current, time, initial=start_field):
    """Field after a given time from direct integration of charge balance."""
    sol = solve_ivp(lambda t, y: -current(y) / eps, (0, time), [initial],
                    method="DOP853", rtol=1e-12, atol=1e-13)
    assert sol.success
    return float(sol.y[0, -1])


def discharge_time(final):
    """Time to fall to a given field, by quadrature of eps*dE/J."""
    return quad(lambda f: eps / fn_current(f), final, start_field,
                epsabs=0, epsrel=1e-10, limit=300)[0]


def wkb_current(fields, kelvin=0.0, image=False, band_gap=np.inf):
    """Supply integral with the WKB transmission evaluated numerically."""
    kt = sc.k * kelvin / e
    top = 1.6 if kelvin > 0 else 0.0
    nodes, weights = np.polynomial.legendre.leggauss(400)
    energy = -2.0 + (top + 2.0) * (nodes + 1) / 2     # from the Fermi level
    w_energy = weights * (top + 2.0) / 2
    nodes, weights = np.polynomial.legendre.leggauss(80)
    angle, w_angle = nodes * np.pi / 2, weights * np.pi / 2
    slope = np.atleast_1d(fields)[:, None, None] * 0.1      # V/nm
    height = barrier - energy[None, :, None]
    c_image = 0.0
    if image:
        c_image = e / (16 * np.pi * sc.epsilon_0 * eps_image) * 1e9  # V nm
    middle = height / (2 * slope)
    half = np.sqrt(middle**2 - c_image / slope)
    x = middle + half * np.sin(angle)
    excess = slope * (half * np.cos(angle))**2 / x    # barrier above electron
    root = np.sqrt(excess * (1 - excess / band_gap))
    action = np.sum(root * half * np.cos(angle) * w_angle, axis=2)
    exponent = 2 * np.sqrt(2 * mass * e) / hbar * 1e-9 * action
    if kelvin > 0:
        supply = kt * np.logaddexp(0, -energy / kt)
    else:
        supply = -energy
    total = np.sum(np.exp(-exponent) * supply * w_energy, axis=1)
    return 4 * np.pi * m0 * e / h**3 * e**2 * total * 1e-4


tau = tau_of(start_field)
t_B = eps / (A * B)

# Leakage constants against the numerical supply integral
for f in (4.0, 8.0):
    ratio = wkb_current(f)[0] / fn_current(f)
    assert abs(ratio - (1 - f / B)) < 3 * (f / B)**2
wkb_ratio = wkb_current(start_field)[0] / fn_current(start_field)

# Closed form against integration in time and against quadrature
times = [1e-6, 1e-5, 1e-4, 1e-3, 1e-2, 1e-1, 1.0]
numeric = [integrated_field(fn_current, t) for t in times]
worst = max(abs(n / closed_field(t) - 1) for n, t in zip(numeric, times))
assert worst < 1e-8
for f in (7.0, 5.5, 4.0):
    formula = tau * np.expm1(B / f - B / start_field)
    assert abs(discharge_time(f) / formula - 1) < 1e-7
half_time = tau * np.expm1(B / start_field)
assert abs(discharge_time(start_field / 2) / half_time - 1) < 1e-7

# Long-time remainder, slope per decade, and current along the discharge
for t, f in zip(times[2:4], numeric[2:4]):
    assert 0 < B / f - np.log(t / t_B) < tau / t
decade_step = 1 / numeric[-1] - 1 / numeric[-2]
assert abs(B * decade_step - np.log(10)) < tau / times[-2] + 1e-7
for t, f in zip(times, numeric):
    assert abs(fn_current(f) * B * (t + tau) / (eps * f**2) - 1) < 1e-6

# Loss of memory of the initial field
other_end = integrated_field(fn_current, end_time, other_start)
memory_gap = B / other_end - B / numeric[-1]
predicted_gap = (tau_of(other_start) - tau) / end_time
assert abs(memory_gap / predicted_gap - 1) < 0.01

# Where the tunnelling current falls to the ohmic one, on the discharge by
# tunnelling alone (with both leaks acting, the currents are equal earlier)
cross_field = brentq(lambda f: np.log(fn_current(f) / ohmic_current(f)), 3, 8)
cross_time = discharge_time(cross_field)
ohmic_time = resistivity * eps / 1e6
assert abs(cross_time / (ohmic_time * cross_field / B - tau) - 1) < 1e-6

# Neglected effects: field at the end time and slope over the last decade
grid = np.linspace(3.0, 8.2, 45)


def variant(**options):
    log_j = np.log(wkb_current(grid, **options))
    spline = CubicSpline(1 / grid[::-1], log_j[::-1])

    def current(field):
        return np.exp(spline(1 / field))
    last = integrated_field(current, end_time)
    before = integrated_field(current, end_time / 10)
    boost = float(current(start_field)) / fn_current(start_field)
    return boost, last, 1 / last - 1 / before


variants = {
    "0 K, full supply integral": variant(),
    "300 K": variant(kelvin=temperature),
    "image force, 0 K": variant(image=True),
    "image force, 300 K": variant(kelvin=temperature, image=True),
    "two-band dispersion, 0 K": variant(band_gap=gap),
}
two_band_factor = quad(lambda u: np.sqrt(u * (1 - u / gap)), 0, barrier)[0]
two_band_factor /= 2 / 3 * barrier**1.5
B_two_band = B * two_band_factor
slope_two_band = variants["two-band dispersion, 0 K"][2]
assert abs(slope_two_band * B_two_band / np.log(10) - 1) < 0.01

with_ohmic = integrated_field(
    lambda f: fn_current(f) + ohmic_current(f), end_time)
triangle_field = barrier / thickness * 10
triangle_time = tau * np.expm1(B / triangle_field - B / start_field)
exit_start = barrier / start_field * 10
exit_end = barrier / numeric[-1] * 10
assert exit_end < thickness
trap_voltage = (trapped_fraction * (start_field - numeric[-1])
                * (thickness - exit_end) * 0.1)

print("INPUTS (illustrative values and assumptions)")
print(f"barrier {barrier} eV, tunnelling mass {mass_ratio} m0")
print(f"relative permittivity {eps_static}, for image force {eps_image}")
print(f"thickness {thickness} nm, band gap {gap} eV")
print(f"initial field {start_field} MV/cm")
print(f"initial voltage {start_field * thickness * 0.1:.2f} V")
print("MODEL CONSTANTS")
print(f"A = {A_si:.4e} A/V^2")
print(f"B = {B:.2f} MV/cm")
print(f"B/E0 = {B / start_field:.3f} (no unit)")
print(f"permittivity = {eps * 1e-6:.4e} F/cm")
print(f"initial current density J0 = {fn_current(start_field):.4e} A/cm2")
print(f"tau = {tau:.4e} s")
print(f"t_B = {t_B:.4e} s")
print(f"supply integral / FN formula at E0 = {wkb_ratio:.4f}")
print(f"1 - E0/B = {1 - start_field / B:.4f}")
print("DISCHARGE: t (s), E (MV/cm), 1/E (cm/MV), charge (uC/cm2), J (A/cm2)")
for t in times:
    f = closed_field(t)
    print(f"{t:.0e}  {f:.4f}  {1 / f:.5f}  {eps * f * 1e6:.4f}  "
          f"{fn_current(f):.3e}")
print(f"largest relative error, closed form vs integration = {worst:.1e}")
print(f"ln(10)/B = {np.log(10) / B:.6f} cm/MV per decade")
print(f"integrated step of 1/E, 0.1 s to 1 s = {decade_step:.6f} cm/MV")
print(f"voltage at 1 s = {numeric[-1] * thickness * 0.1:.3f} V")
print(f"field at 1 s from {other_start} MV/cm start = {other_end:.5f} MV/cm")
print(f"field at 1 s from {start_field} MV/cm start = {numeric[-1]:.5f} MV/cm")
print(f"half-field time in the model = {half_time:.3e} s")
print("NEGLECTED: J0 factor, E at 1 s (MV/cm), 1/E step last decade (cm/MV)")
for name, (boost, last, step) in variants.items():
    print(f"{name}: {boost:.3f}, {last:.3f}, {step:.5f}")
print(f"B with two-band dispersion = {B_two_band:.2f} MV/cm")
print(f"assumed resistivity = {resistivity:.0e} ohm cm")
print(f"ohmic time constant = {ohmic_time:.1f} s")
print(f"field at 1 s with ohmic leak = {with_ohmic:.5f} MV/cm")
print(f"ohmic current equals FN current on FN-only discharge at {cross_time:.2f} s, {cross_field:.3f} MV/cm")
print(f"triangular barrier ends at {triangle_field:.2f} MV/cm")
print(f"model time to reach that field = {triangle_time:.2e} s")
print(f"tunnel exit: {exit_start:.2f} nm at start, {exit_end:.2f} nm at 1 s")
print(f"assumed trapped share of transferred charge = {trapped_fraction:.2f}")
print(f"largest voltage shift at 1 s, traps beyond final exit = {trap_voltage * 1e3:.1f} mV")
print(f"rough breakdown field = {breakdown_field} MV/cm")
print(f"initial field / breakdown field = {start_field / breakdown_field:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (illustrative values and assumptions)
barrier 3.0 eV, tunnelling mass 0.26 m0
relative permittivity 3.5, for image force 4.0
thickness 10.0 nm, band gap 6.0 eV
initial field 8.0 MV/cm
initial voltage 8.00 V
MODEL CONSTANTS
A = 1.9762e-06 A/V^2
B = 180.99 MV/cm
B/E0 = 22.623 (no unit)
permittivity = 3.0990e-13 F/cm
initial current density J0 = 1.8916e-02 A/cm2
tau = 5.7931e-06 s
t_B = 8.6644e-16 s
supply integral / FN formula at E0 = 0.9594
1 - E0/B = 0.9558
DISCHARGE: t (s), E (MV/cm), 1/E (cm/MV), charge (uC/cm2), J (A/cm2)
1e-06  7.9441  0.12588  2.4618  1.591e-02
1e-05  7.6604  0.13054  2.3739  6.362e-03
1e-04  7.0897  0.14105  2.1971  8.135e-04
1e-03  6.5150  0.15349  2.0190  7.226e-05
1e-02  6.0173  0.16619  1.8647  6.196e-06
1e-01  5.5895  0.17891  1.7322  5.349e-07
1e+00  5.2184  0.19163  1.6172  4.663e-08
largest relative error, closed form vs integration = 5.1e-15
ln(10)/B = 0.012722 cm/MV per decade
integrated step of 1/E, 0.1 s to 1 s = 0.012722 cm/MV
voltage at 1 s = 5.218 V
field at 1 s from 7.0 MV/cm start = 5.21841 MV/cm
field at 1 s from 8.0 MV/cm start = 5.21843 MV/cm
half-field time in the model = 3.873e+04 s
NEGLECTED: J0 factor, E at 1 s (MV/cm), 1/E step last decade (cm/MV)
0 K, full supply integral: 0.959, 5.223, 0.01273
300 K: 1.115, 5.171, 0.01300
image force, 0 K: 3.037, 5.046, 0.01279
image force, 300 K: 3.539, 4.992, 0.01307
two-band dispersion, 0 K: 88.017, 4.284, 0.01527
B with two-band dispersion = 150.77 MV/cm
assumed resistivity = 1e+16 ohm cm
ohmic time constant = 3099.0 s
field at 1 s with ohmic leak = 5.21760 MV/cm
ohmic current equals FN current on FN-only discharge at 79.35 s, 4.634 MV/cm
triangular barrier ends at 3.00 MV/cm
model time to reach that field = 1.37e+11 s
tunnel exit: 3.75 nm at start, 5.75 nm at 1 s
assumed trapped share of transferred charge = 0.01
largest voltage shift at 1 s, traps beyond final exit = 11.8 mV
rough breakdown field = 10.0 MV/cm
initial field / breakdown field = 0.80
ALL CHECKS PASSED
```
